**Jamming of disks and ellipses in random sequential adsorption**

The program fills a periodic square with hard footprints of equal area; $\theta$ is the covered area fraction, $a/b$ the aspect ratio and $t$ the number of landing attempts per footprint area. Randomly oriented ellipses with $a/b=2$ jam at $0.579\pm0.003$, disks at $0.548\pm0.003$ and parallel ellipses at $0.550\pm0.003$. The program asserts that the algebraic overlap test agrees with points placed on the ellipse boundaries, that sampled blocked areas match the perimeter formula, and that sampled corners of boxes declared blocked do overlap. It also asserts that the free ellipses exceed both disks and parallel ellipses by more than four standard errors, and that 20000 fresh attempts on one final layer all fail. For $a/b=8$, an extrapolation in dose gives about 0.50, below the disk value. The TiO2 example uses rough inputs: at $t\approx54$ the gain of the ellipses has not yet appeared, and on randomly placed hydroxyl pairs they cover less than disks.

## Numerical check

```python
"""
Result under test: in random sequential adsorption on a smooth plane, randomly
oriented ellipses of aspect ratio 2 jam at a higher coverage (about 0.58) than
disks (about 0.547); parallel ellipses of any aspect ratio
jam like disks, very long randomly oriented ones lower.

Symbols: a, b = semi-axes; kappa = a/b; every footprint has area 1 in the
simulations; phi = angle of the long axis; side = edge of the periodic square;
dose t = landing attempts per footprint area; coverage = covered area fraction.
A landing succeeds only if it overlaps no earlier adsorbate, and is permanent.
"""
import numpy as np
from scipy import constants as const
from scipy.special import ellipe

rng = np.random.default_rng(20417)
SIDE = 20.0


def semi_axes(kappa):
    a = np.sqrt(kappa / np.pi)
    return a, 1.0 / (np.pi * a)


def wrap(d, side=SIDE):
    return d - side * np.round(d / side)


def overlap(dx, dy, phi1, phi2, a, b):
    """Exact overlap test of equal ellipses from the roots of a cubic."""
    base = 3.0 + ((a / b - b / a) * np.sin(phi1 - phi2)) ** 2
    c, s = np.cos(phi1), np.sin(phi1)
    f1 = base - ((dx * c + dy * s) / a) ** 2 - ((dy * c - dx * s) / b) ** 2
    c, s = np.cos(phi2), np.sin(phi2)
    f2 = base - ((dx * c + dy * s) / a) ** 2 - ((dy * c - dx * s) / b) ** 2
    p = f1 * f2
    disc = p * p - 4 * f1 * f1 * f1 - 4 * f2 * f2 * f2 + 18 * p - 27
    return ~((disc > 0) & ((f1 < 0) | (f2 < 0)))


class Surface:
    """Adsorbates on a periodic square, with a table of neighbours per cell."""

    def __init__(self, kappa):
        self.a, self.b = semi_axes(kappa)
        self.m = int(SIDE / 0.5)
        self.cell = SIDE / self.m
        g = (np.arange(self.m) + 0.5) * self.cell
        self.gx, self.gy = np.repeat(g, self.m), np.tile(g, self.m)
        self.reach = 2 * self.a + 0.7072 * self.cell
        self.near = -np.ones((self.m ** 2, 64), dtype=int)
        self.count = np.zeros(self.m ** 2, dtype=int)
        self.placed = np.zeros((int(SIDE ** 2), 3))
        self.n = 0

    def add(self, x, y, phi):
        d2 = wrap(self.gx - x) ** 2 + wrap(self.gy - y) ** 2
        cells = np.nonzero(d2 < self.reach ** 2)[0]
        self.near[cells, self.count[cells]] = self.n
        self.count[cells] += 1
        self.placed[self.n] = x, y, phi
        self.n += 1

    def blocked(self, x, y, phi, shrink=1.0):
        """True where an ellipse overlaps at displacement d/shrink."""
        out = np.zeros(len(x), dtype=bool)
        kmax = max(1, self.count.max())
        for start in range(0, len(x), 50000):
            part = slice(start, start + 50000)
            px, py, pphi = x[part], y[part], phi[part]
            ix = (px / self.cell).astype(int) % self.m
            iy = (py / self.cell).astype(int) % self.m
            lists = self.near[ix * self.m + iy, :kmax]
            q, k = np.nonzero(lists >= 0)
            other = self.placed[lists[q, k]]
            dx = wrap(px[q] - other[:, 0]) / shrink
            dy = wrap(py[q] - other[:, 1]) / shrink
            close = dx * dx + dy * dy < 4 * self.a ** 2
            q = q[close]
            hit = overlap(dx[close], dy[close], pphi[q],
                          other[close, 2], self.a, self.b)
            out[start + q[hit]] = True
        return out


def adsorb(kappa, turning, dose_limit=None):
    """Fill until provably jammed, or up to dose_limit if that is given.
    turning=False keeps every angle at zero."""
    surf = Surface(kappa)
    a, b = surf.a, surf.b
    nb = 1 if dose_limit else int(SIDE / 0.25)
    na = 8 if (turning and not dose_limit) else 1
    w = SIDE / nb
    dphi = np.pi / na if turning else 0.0
    g = (np.arange(nb) + 0.5) * w
    angles = (np.arange(na) + 0.5) * dphi
    boxes = np.array(np.meshgrid(g, g, angles, indexing="ij")).reshape(3, -1)
    t, times = 0.0, []
    while boxes.shape[1]:
        number = boxes.shape[1]
        live = number * w * w / SIDE ** 2
        if turning:
            live *= dphi / np.pi
        step = 1.0 / (live * SIDE ** 2)
        left = int(dose_limit * SIDE ** 2) if dose_limit else 500 + number // 4
        while left > 0:
            size = min(left, 100 + 8 * surf.n)
            pick = rng.integers(number, size=size)
            widths = np.array([[w], [w], [dphi]])
            trial = boxes[:, pick] + widths * (rng.random((3, size)) - 0.5)
            free = np.nonzero(~surf.blocked(*trial))[0]
            while free.size:
                first = free[0]
                surf.add(*trial[:, first])
                times.append(t + (first + 1) * step)
                gap = wrap(trial[:2, free] - trial[:2, first:first + 1])
                free = free[~overlap(gap[0], gap[1], trial[2, free],
                                     trial[2, first], a, b)]
            t += size * step
            left -= size
        if dose_limit:
            break
        slack = w / np.sqrt(2) + (a - b) * dphi / 2
        shrink = 1 - slack / (2 * b)
        if shrink > 0:
            boxes = boxes[:, ~surf.blocked(*boxes, shrink)]
        if boxes.shape[1] < 100000:
            turns = (-1, 1) if turning else (0,)
            shifts = np.array([[i * w / 4, j * w / 4, k * dphi / 4]
                               for i in (-1, 1) for j in (-1, 1)
                               for k in turns]).T
            boxes = (boxes[:, :, None] + shifts[:, None, :]).reshape(3, -1)
            w, dphi = w / 2, dphi / 2
    return surf.placed[:surf.n].copy(), np.array(times)


def mean_error(values):
    v = np.asarray(values, dtype=float)
    return v.mean(), v.std(ddof=1) / np.sqrt(len(v))


def coverage_at(runs, t):
    return np.mean([np.sum(times <= t) / SIDE ** 2 for _, times in runs])


# Overlap test against its definition: boundary points of one ellipse are
# inserted into the quadratic form of the other.
for kappa in (1.0, 2.0, 8.0):
    a, b = semi_axes(kappa)
    dx, dy = rng.uniform(-2 * a, 2 * a, (2, 3000))
    p1, p2 = rng.uniform(0, np.pi, (2, 3000))
    u = np.linspace(0, 2 * np.pi, 720, endpoint=False)[:, None]
    ex, ey = a * np.cos(u), b * np.sin(u)
    x = dx + ex * np.cos(p2) - ey * np.sin(p2)
    y = dy + ex * np.sin(p2) + ey * np.cos(p2)
    form = (((x * np.cos(p1) + y * np.sin(p1)) / a) ** 2
            + ((y * np.cos(p1) - x * np.sin(p1)) / b) ** 2).min(axis=0)
    clear = np.abs(form - 1) > 5e-3   # finite spacing of boundary points
    assert np.array_equal(overlap(dx, dy, p1, p2, a, b)[clear],
                          form[clear] < 1)

# Mean blocked area: random pairs against the perimeter formula.
blocked_area = {}
for kappa in (1.0, 2.0, 8.0):
    a, b = semi_axes(kappa)
    n = 400000
    dx, dy = rng.uniform(-2 * a, 2 * a, (2, n))
    p2 = rng.uniform(0, np.pi, n)
    share = overlap(dx, dy, np.zeros(n), p2, a, b).mean()
    sampled = share * (4 * a) ** 2
    sigma = (4 * a) ** 2 * np.sqrt(share * (1 - share) / n)
    perimeter = 4 * a * ellipe(1 - (b / a) ** 2)
    formula = 2 + perimeter ** 2 / (2 * np.pi)
    assert abs(sampled - formula) < 5 * sigma
    blocked_area[kappa] = (formula, sampled)

# Box rule: every ellipse drawn inside a box declared blocked must overlap.
a, b = semi_axes(2.0)
n, w, dphi = 200000, 0.2, 0.3
dx, dy = rng.uniform(-2 * a, 2 * a, (2, n))
p1, p2 = rng.uniform(0, np.pi, (2, n))
shrink = 1 - (w / np.sqrt(2) + (a - b) * dphi / 2) / (2 * b)
declared = overlap(dx / shrink, dy / shrink, p1, p2, a, b)
jx, jy, jp = rng.choice([-0.5, 0.5], (3, n))   # corners, farthest from the centre
moved = overlap(dx + w * jx, dy + w * jy, p1, p2 + dphi * jp, a, b)
assert declared.sum() > 1000 and moved[declared].all()

# Jammed layers.
disks = [adsorb(1.0, False) for _ in range(12)]
parallel = [adsorb(2.0, False) for _ in range(12)]
ellipses = [adsorb(2.0, True) for _ in range(8)]
disk, disk_err = mean_error([len(p) / SIDE ** 2 for p, _ in disks])
para, para_err = mean_error([len(p) / SIDE ** 2 for p, _ in parallel])
elli, elli_err = mean_error([len(p) / SIDE ** 2 for p, _ in ellipses])
gain_err = np.hypot(disk_err, elli_err)
assert abs(disk - 0.547) < 0.010       # about four standard errors
assert abs(elli - 0.583) < 0.013       # about five standard errors
assert elli - disk > 4 * gain_err
assert abs(para - disk) < 0.014        # about 3.4 standard errors
assert elli - para > 4 * np.hypot(elli_err, para_err)

# Fresh attempts on a final layer must all fail; on the same layer as it was
# at dose 5 some must succeed. All pairs are tested, without neighbour table.
layer, arrival = ellipses[0]
a, b = semi_axes(2.0)


def count_fits(adsorbates, attempts=20000):
    fits = 0
    for _ in range(attempts // 2000):
        x, y = rng.uniform(0, SIDE, (2, 2000, 1))
        phi = rng.uniform(0, np.pi, (2000, 1))
        hit = overlap(wrap(x - adsorbates[:, 0]), wrap(y - adsorbates[:, 1]),
                      phi, adsorbates[:, 2], a, b)
        fits += np.sum(~hit.any(axis=1))
    return int(fits)


fits_early = count_fits(layer[arrival <= 5])
fits_final = count_fits(layer)
assert fits_early > 0 and fits_final == 0
i, j = np.triu_indices(len(layer), 1)
assert not overlap(wrap(layer[i, 0] - layer[j, 0]),
                   wrap(layer[i, 1] - layer[j, 1]),
                   layer[i, 2], layer[j, 2], a, b).any()

# Share of angles that would have fitted at the landing point.
test_angles = np.linspace(0, np.pi, 60, endpoint=False)[:, None]
window_first, window_last = [], []
for placed, _ in ellipses[:4]:
    fifth = len(placed) // 5
    for i in list(range(1, fifth)) + list(range(len(placed) - fifth,
                                                len(placed))):
        d = wrap(placed[i, :2] - placed[:i, :2])
        hit = overlap(d[:, 0], d[:, 1], test_angles, placed[:i, 2], a, b)
        share = np.mean(~hit.any(axis=1))
        (window_first if i < fifth else window_last).append(share)
window_first, window_last = np.mean(window_first), np.mean(window_last)
assert window_last < 0.6 * window_first

# Long ellipses: extrapolation, checked first where the end value is known.
estimate_2 = 2 * coverage_at(ellipses, 1000) - coverage_at(ellipses, 125)
assert abs(estimate_2 - elli) < 0.010   # counting noise and finite dose
long_runs = [adsorb(8.0, True, dose_limit=1000) for _ in range(2)]
long_125, long_1000 = (coverage_at(long_runs, t) for t in (125, 1000))
long_jam = 2 * long_1000 - long_125
assert long_jam + 0.02 < disk

# Worked example: rough values for TiO2 growth from a titanium alkoxide.
length, width = 1.2, 0.6                       # nm
footprint = np.pi * length * width / 4         # nm^2
density, molar_oxide = 3.9, 79.87              # g/cm^3, g/mol
ti_volume = density * const.N_A / molar_oxide * 1e-21   # nm^-3
ti_elli, ti_disk = elli / footprint, disk / footprint
growth_elli, growth_disk = ti_elli / ti_volume, ti_disk / ti_volume

temperature, pressure, pulse, sticking = 473.0, 0.1, 1.0, 1e-3
mass = 284.2e-3 / const.N_A                    # kg, precursor molecule
flux = pressure * const.torr / np.sqrt(2 * np.pi * mass * const.k
                                       * temperature) * 1e-18
dose = flux * pulse * sticking * footprint
elli_dose, disk_dose = coverage_at(ellipses, dose), coverage_at(disks, dose)

barrier, attempt_rate, cycle = 1.5, 1e13, 10.0   # eV, 1/s, s
kt = const.k * temperature / const.e
hops = attempt_rate * cycle * np.exp(-barrier / kt)
barrier_one_hop = kt * np.log(attempt_rate * cycle)
size_effect = 1 / 1.05 ** 2 - 1

# Binding only to pairs of random hydroxyls; each hydroxyl is used once and
# the ligands lie at right angles to the line joining the pair.
oh_density, pair_min, pair_max = 5.0, 0.25, 0.50   # nm^-2, nm, nm
unit = np.sqrt(footprint)                          # nm per simulation length


def fill_candidates(x, y, phi, oh1, oh2, kappa):
    a, b = semi_axes(kappa)
    alive, number = np.arange(len(x)), 0
    while alive.size:
        k = alive[0]
        number += 1
        hit = overlap(wrap(x[alive] - x[k]), wrap(y[alive] - y[k]),
                      phi[alive], phi[k], a, b)
        used = ((oh1[alive] == oh1[k]) | (oh1[alive] == oh2[k])
                | (oh2[alive] == oh1[k]) | (oh2[alive] == oh2[k]))
        alive = alive[~(hit | used)]
    return number / SIDE ** 2


site_elli, site_disk, site_pairs = [], [], []
for _ in range(12):
    n_oh = rng.poisson(oh_density * (SIDE * unit) ** 2)
    ox, oy = rng.uniform(0, SIDE, (2, n_oh))
    i, j = np.triu_indices(n_oh, 1)
    dx, dy = wrap(ox[j] - ox[i]), wrap(oy[j] - oy[i])
    r = np.hypot(dx, dy) * unit
    good = np.nonzero((r > pair_min) & (r < pair_max))[0]
    good = rng.permutation(good)
    i, j, dx, dy = i[good], j[good], dx[good], dy[good]
    sites = (ox[i] + dx / 2, oy[i] + dy / 2,
             np.arctan2(dy, dx) + np.pi / 2, i, j)
    site_elli.append(fill_candidates(*sites, 2.0))
    site_disk.append(fill_candidates(*sites, 1.0))
    site_pairs.append(len(good) / (SIDE * unit) ** 2)
s_elli, s_elli_err = mean_error(site_elli)
s_disk, s_disk_err = mean_error(site_disk)
s_gain, s_gain_err = mean_error(np.array(site_elli) - np.array(site_disk))
assert s_elli < elli and s_disk < disk

print("SMOOTH PLANE (coverage = area fraction, +- one standard error)")
for kappa, (formula, sampled) in blocked_area.items():
    print(f"Blocked area / footprint, ratio {kappa:.0f}: formula {formula:.3f},"
          f" sampled {sampled:.3f}")
print(f"Layers: disks {len(disks)}, parallel {len(parallel)},"
      f" free ellipses {len(ellipses)}; area {SIDE**2:.0f} footprints each")
print(f"Jammed disks: {disk:.4f} +- {disk_err:.4f}")
print(f"Jammed parallel ellipses, ratio 2: {para:.4f} +- {para_err:.4f}")
print(f"Jammed free ellipses, ratio 2: {elli:.4f} +- {elli_err:.4f}")
print(f"Gain over disks: {elli - disk:.4f} +- {gain_err:.4f}"
      f" ({100 * (elli / disk - 1):.1f} %)")
for t in (1, 10, 100):
    print(f"Coverage at dose {t}: disks {coverage_at(disks, t):.3f},"
          f" free ellipses {coverage_at(ellipses, t):.3f}")
print(f"Fits in 20000 fresh attempts: layer at dose 5 {fits_early},"
      f" final layer {fits_final}")
print(f"Share of angles that fit, first fifth of arrivals: {window_first:.3f}")
print(f"Share of angles that fit, last fifth of arrivals: {window_last:.3f}")
print(f"Ratio 2, extrapolated from doses 125 and 1000: {estimate_2:.4f}")
print(f"Ratio 8: dose 125 {long_125:.3f}, dose 1000 {long_1000:.3f},"
      f" extrapolated {long_jam:.3f}")
print("TiO2 EXAMPLE (rough inputs)")
print(f"Footprint: {length} nm x {width} nm, area {footprint:.3f} nm^2")
print(f"Oxide density: {density} g/cm^3, Ti density {ti_volume:.1f} nm^-3")
print(f"Ti per area: ellipse {ti_elli:.3f} nm^-2, disk {ti_disk:.3f} nm^-2")
print(f"Growth per cycle: ellipse {growth_elli:.4f} nm,"
      f" disk {growth_disk:.4f} nm")
print("NEGLECTED EFFECTS")
print(f"Pulse: {pressure} Torr, {pulse} s, {temperature:.0f} K,"
      f" sticking {sticking:.0e}")
print(f"Impinging flux: {flux:.3e} nm^-2 s^-1; dose t = {dose:.1f}")
print(f"Coverage after pulse: ellipse {elli_dose:.3f}, disk {disk_dose:.3f}")
print(f"Hopping: barrier {barrier} eV, prefactor {attempt_rate:.0e} s^-1,"
      f" cycle {cycle:.0f} s")
print(f"Hops per adsorbate and cycle: {hops:.1e}")
print(f"Barrier for one hop per cycle: {barrier_one_hop:.2f} eV")
print(f"Ti per area on smooth plane if both dimensions are 5 % larger:"
      f" {100 * size_effect:.1f} %")
print(f"Hydroxyls: {oh_density} nm^-2, pair distance {pair_min} to"
      f" {pair_max} nm")
print(f"Usable pairs: {np.mean(site_pairs):.2f} nm^-2")
print(f"Coverage on pairs, ellipse: {s_elli:.4f} +- {s_elli_err:.4f}")
print(f"Coverage on pairs, disk: {s_disk:.4f} +- {s_disk_err:.4f}")
print(f"Ellipse minus disk on pairs: {s_gain:.4f} +- {s_gain_err:.4f}")
print(f"Growth on pairs: ellipse {s_elli / footprint / ti_volume:.4f} nm,"
      f" disk {s_disk / footprint / ti_volume:.4f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
SMOOTH PLANE (coverage = area fraction, +- one standard error)
Blocked area / footprint, ratio 1: formula 4.000, sampled 4.000
Blocked area / footprint, ratio 2: formula 4.378, sampled 4.386
Blocked area / footprint, ratio 8: formula 8.790, sampled 8.783
Layers: disks 12, parallel 12, free ellipses 8; area 400 footprints each
Jammed disks: 0.5477 +- 0.0027
Jammed parallel ellipses, ratio 2: 0.5496 +- 0.0031
Jammed free ellipses, ratio 2: 0.5791 +- 0.0026
Gain over disks: 0.0314 +- 0.0037 (5.7 %)
Coverage at dose 1: disks 0.330, free ellipses 0.307
Coverage at dose 10: disks 0.474, free ellipses 0.459
Coverage at dose 100: disks 0.519, free ellipses 0.520
Fits in 20000 fresh attempts: layer at dose 5 168, final layer 0
Share of angles that fit, first fifth of arrivals: 0.956
Share of angles that fit, last fifth of arrivals: 0.123
Ratio 2, extrapolated from doses 125 and 1000: 0.5781
Ratio 8: dose 125 0.426, dose 1000 0.463, extrapolated 0.499
TiO2 EXAMPLE (rough inputs)
Footprint: 1.2 nm x 0.6 nm, area 0.565 nm^2
Oxide density: 3.9 g/cm^3, Ti density 29.4 nm^-3
Ti per area: ellipse 1.024 nm^-2, disk 0.969 nm^-2
Growth per cycle: ellipse 0.0348 nm, disk 0.0329 nm
NEGLECTED EFFECTS
Pulse: 0.1 Torr, 1.0 s, 473 K, sticking 1e-03
Impinging flux: 9.581e+04 nm^-2 s^-1; dose t = 54.2
Coverage after pulse: ellipse 0.507, disk 0.512
Hopping: barrier 1.5 eV, prefactor 1e+13 s^-1, cycle 10 s
Hops per adsorbate and cycle: 1.0e-02
Barrier for one hop per cycle: 1.31 eV
Ti per area on smooth plane if both dimensions are 5 % larger: -9.3 %
Hydroxyls: 5.0 nm^-2, pair distance 0.25 to 0.5 nm
Usable pairs: 7.37 nm^-2
Coverage on pairs, ellipse: 0.3625 +- 0.0037
Coverage on pairs, disk: 0.3777 +- 0.0046
Ellipse minus disk on pairs: -0.0152 +- 0.0032
Growth on pairs: ellipse 0.0218 nm, disk 0.0227 nm
ALL CHECKS PASSED
```
